# A One-Nanometre Gate Does Not Imply a One-Nanometre MoS2 Barrier: verification in Python

```python
"""
Result under test: a thin wire gate depletes a doped sheet over a half-width a,
    a^2 + d^2 = R^2,   R = line_charge / (pi * donor_charge),
so the barrier is not as narrow as the gate. For a given barrier, the gate radius r
affects only the required gate voltage, logarithmically, when r is much smaller
than d. At fixed voltage, a thinner wire gives a lower and narrower barrier.

Symbols: x = position along channel, d = depth of wire axis below the sheet,
r = wire radius, n0 = donor density, eps_up and eps_ox = permittivities,
C = eps_up + eps_ox, U = electron energy barrier, V = magnitude of negative gate
drive measured from the uncharged-gate voltage.
Internal units: nm, volt, elementary charge; energies are in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import circulant, solve
from scipy.optimize import brentq
from scipy.special import expit

eps0 = sc.epsilon_0 / sc.e * 1e-9
k_up, k_ox = 1.0, 20.0
eps_up, eps_ox = k_up * eps0, k_ox * eps0
C = eps_up + eps_ox
r, d = 0.5, 6.5
n0 = 0.02                         # per nm^2
drive = 1.0
temperature = 300.0
kT = sc.k * temperature / sc.e
mass = 0.5
valleys = 2
dos = valleys * mass * sc.m_e * sc.e / (np.pi * sc.hbar**2) * 1e-18
breakdown_scale = 5.0             # rough value, MV/cm


def barrier(x, R, density=n0, depth=d):
    w = np.sqrt(np.maximum(R**2 - depth**2 - np.asarray(x)**2, 0.0))
    return density / C * (R * np.arctanh(w / R) - w)


def gate_drive(R, density=n0, radius=r, depth=d):
    wire = density * R / (2 * eps_ox) * np.log(2 * depth / radius)
    sheet = density / C * (R * np.log(R / depth) - R + depth)
    return wire + sheet


def find_R(voltage, density=n0, radius=r, depth=d):
    return brentq(lambda R: gate_drive(R, density, radius, depth) - voltage,
                  depth, 500.0)


def half_height_width(R, density=n0):
    a_here = np.sqrt(R**2 - d**2)
    top = float(barrier(0.0, R, density))
    return 2 * brentq(lambda x: float(barrier(x, R, density)) - top / 2,
                      0.0, a_here)


R = find_R(drive)
a = np.sqrt(R**2 - d**2)
U0 = float(barrier(0.0, R))
line_charge = np.pi * n0 * R


# Quadrature tests of sheet charge, potential and wire potential.
def slope(x):
    return n0 / C * x * np.sqrt(max(a*a - x*x, 0.0)) / (x*x + d*d)


def screening_charge(x):
    return line_charge * d / (np.pi * (x*x + d*d))


for x in (0.2 * a, 0.7 * a):
    integral = -quad(slope, -a, a, weight='cauchy', wvar=x, limit=300)[0]
    charge = C / np.pi * integral + screening_charge(x)
    assert abs(charge / n0 - 1) < 1e-4
for x in (1.2 * a, 2.0 * a):
    integral = quad(lambda t: slope(t) / (x - t), -a, a, limit=300)[0]
    charge = C / np.pi * integral + screening_charge(x)
    electrons = x * np.sqrt(x*x - a*a) / (x*x + d*d)
    assert abs(1 - charge / n0 - electrons) < 1e-4
assert abs(quad(slope, 0, a)[0] / U0 - 1) < 1e-6
sheet_at_wire = quad(lambda x: float(barrier(x, R)) * d /
                     (np.pi * (x*x + d*d)), -a, a, limit=300)[0]
sheet_formula = n0 / C * (R * np.log(R / d) - R + d)
assert abs(sheet_at_wire / sheet_formula - 1) < 1e-5


# Independent periodic solver: finite wire surface, mobile electrons, no assumed a.
period, points = 360.0, 900
h = period / points
grid = (np.arange(points) - points // 2) * h
wave_number = 2 * np.pi * np.fft.fftfreq(points, h)
abs_k = circulant(np.fft.ifft(np.abs(wave_number)).real)
k_squared = circulant(np.fft.ifft(wave_number**2).real)


def simulate(voltage, thermal, state_density, radius=r, depth=d,
             drain=0.0, sheet_polarization=0.0):
    angles = 2 * np.pi * np.arange(8) / 8
    xs, ys = radius/2*np.cos(angles), depth + radius/2*np.sin(angles)
    xc, yc = radius*np.cos(angles), depth + radius*np.sin(angles)
    q = 2 * np.pi / period

    def poisson_kernel(px, py):
        return np.sinh(q*py)[:, None] / period / (
            np.cosh(q*py)[:, None] - np.cos(q*(grid[None, :]-px[:, None])))

    source, contact = poisson_kernel(xs, ys), poisson_kernel(xc, yc)
    cosine = np.cos(q * (xc[:, None] - xs[None, :]))
    green = np.log((np.cosh(q*(yc[:, None]+ys[None, :])) - cosine) /
                   (np.cosh(q*(yc[:, None]-ys[None, :])) - cosine))
    green /= 4 * np.pi * eps_ox
    linear = C * abs_k + sheet_polarization * k_squared
    linear = linear + h * source.T @ np.linalg.solve(green, contact)
    gate_source = source.T @ np.linalg.solve(green, -voltage*np.ones(8))
    level = drain / 2 * (1 + np.tanh(period/(6*np.pi)*np.sin(q*grid)))
    eta = np.log(np.expm1(n0 / (state_density * thermal)))
    phi = level.copy()
    for _ in range(200):
        argument = (phi - level) / thermal + eta
        density = state_density * thermal * np.log1p(np.exp(argument))
        residual = linear @ phi - gate_source + density - n0
        jacobian = linear.copy()
        jacobian[np.diag_indices(points)] += state_density * expit(argument)
        step = solve(jacobian, -residual, check_finite=False)
        phi = np.minimum(phi + step, level + 3 * thermal)
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError('electrostatic solver did not converge')
    argument = (phi - level) / thermal + eta
    density = state_density * thermal * np.log1p(np.exp(argument))
    wire_charge = np.linalg.solve(green, -voltage - h * contact @ phi)
    return phi, density, -wire_charge.sum()


cold, cold_dos = 0.001, 1000.0     # sharp, nearly classical electron edge
phi_c, density_c, charge_c = simulate(drive, cold, cold_dos)
cold_top = -phi_c.min()
profile_error = np.max(np.abs(-phi_c - barrier(grid, R))) / U0
assert profile_error < 0.025       # finite edge temperature and grid
assert abs(charge_c / line_charge - 1) < 0.02
outside = (np.abs(grid) > a + 3) & (np.abs(grid) < 100)
xo = np.abs(grid[outside])
density_formula = xo * np.sqrt(xo**2-a*a) / (xo**2+d*d)
assert np.max(np.abs(density_c[outside]/n0-density_formula)) < 0.04

# Doubling the radius at the predicted new voltage must leave the barrier alone.
phi_r, _, _ = simulate(gate_drive(R, radius=2*r), cold, cold_dos, radius=2*r)
radius_change = np.max(np.abs(phi_r - phi_c)) / U0
assert radius_change < 0.02

alpha = np.arctanh(a/R)/C / (np.log(2*d/r)/(2*eps_ox)+np.log(R/d)/C)
phi_v, _, _ = simulate(drive + 0.05, cold, cold_dos)
alpha_numeric = (-phi_v.min() - cold_top) / 0.05
assert abs(alpha_numeric / alpha - 1) < 0.05
drain = 0.05
phi_d, _, _ = simulate(drive, cold, cold_dos, drain=drain)
lowering = cold_top + phi_d.min()
assert abs(lowering / (drain * (1-alpha)/2) - 1) < 0.15

# Room-temperature and three-layer estimates. Only the three-layer sheet is given
# in-plane polarizability, and it also lies farther from the wire, so the difference
# between the two cases is not a pure layer-number effect.
phi_h, density_h, _ = simulate(drive, kT, dos)
_, density_h2, _ = simulate(drive + 0.05, kT, dos)
center = points // 2
hot_swing = 50 / np.log10(density_h[center] / density_h2[center])
layer, in_plane_k = 0.65, 15.0
phi_3, density_3, _ = simulate(drive, kT, dos, depth=d+layer,
                               sheet_polarization=eps0*in_plane_k*3*layer)


def tenth_density_width(density):
    return 2 * np.interp(0.1*n0, density[center:], grid[center:])


width_h = tenth_density_width(density_h)
width_3 = tenth_density_width(density_3)
assert width_h > 10 * 2*r and width_3 > 10 * 2*r


# Quantum transmission by exact propagation through constant slices.
mass_factor = 2 * mass * sc.m_e * sc.e / sc.hbar**2 * 1e-18


def transmission(energy, heights, slice_width):
    k = np.sqrt(mass_factor * energy)
    wave = np.ones_like(energy, dtype=complex)
    derivative = 1j * k
    for height in heights[::-1]:
        q = np.sqrt(mass_factor * (energy - height) + 0j)
        c, s = np.cos(q*slice_width), np.sin(q*slice_width)
        wave, derivative = c*wave-s/q*derivative, q*s*wave+c*derivative
    return 1 / np.abs((wave + derivative/(1j*k))/2)**2


test_energy = np.array([0.2, 0.5, 0.8]) * U0
kappa = np.sqrt(mass_factor * (U0-test_energy))
exact_rectangle = 1/(1+U0**2*np.sinh(kappa)**2/(4*test_energy*(U0-test_energy)))
assert np.allclose(transmission(test_energy, np.full(10, U0), 0.1),
                   exact_rectangle, rtol=1e-9)
energy_step = (U0 + 20*kT) / 3000
energies = (np.arange(3000) + 0.5) * energy_step
weights = np.exp(-energies/kT) * energy_step/kT
slice_width = 2*a/300
slice_x = -a + (np.arange(300)+0.5)*slice_width
wide_fraction = np.sum(weights*transmission(energies, barrier(slice_x, R), slice_width))
narrow_fraction = np.sum(weights*transmission(energies, np.full(10, U0), 0.1))
thermal_fraction = np.exp(-U0/kT)
assert 0.95 < wide_fraction/thermal_fraction < 1.4
assert narrow_fraction > 1000*wide_fraction

print(f'Gate diameter: {2*r:.1f} nm; axis-to-channel distance: {d:.1f} nm')
print(f'Relative permittivity above / oxide: {k_up:.0f} / {k_ox:.0f}')
print(f'Donor density: {n0*1e14:.2e} cm^-2; gate drive magnitude: {drive:.2f} V')
print(f'Temperature: {temperature:.0f} K; thermal energy: {kT:.5f} eV')
print(f'Electron mass: {mass:.2f} free-electron masses; valleys: {valleys}')
print(f'Donor sheet field scale e*n0/C: {n0/C:.5f} V/nm')
print(f'Depletion onset drive: {gate_drive(d):.3f} V')
print(f'Length R: {R:.2f} nm; gate line charge: {line_charge:.3f} e/nm')
print(f'Depletion half-width: {a:.2f} nm; full width: {2*a:.2f} nm')
print(f'Barrier height: {U0:.3f} eV')
print(f'Barrier width at half height: {half_height_width(R):.2f} nm')
for x in (r, 5.0, 10.0, 20.0):
    print(f'Barrier at x = {x:.1f} nm: {float(barrier(x, R)):.3f} eV')
print(f'Drive parts, wire-image / sheet: {drive-sheet_formula:.3f} / {sheet_formula:.3f} V')
for radius in (0.25, 0.5, 1.0):
    print(f'Same barrier, gate diameter {2*radius:.1f} nm: drive {gate_drive(R, radius=radius):.3f} V')
for density in (0.01, 0.02, 0.05, 0.10):  # classical sheet; thermal electrons keep the densest strip from being empty
    Rn = find_R(drive, density)
    print(f'At {drive:.1f} V, density {density*1e14:.1e} cm^-2: width '
          f'{2*np.sqrt(Rn**2-d**2):.2f} nm, barrier {float(barrier(0, Rn, density)):.4f} eV')
dense, target = 0.10, 0.40
Rd = brentq(lambda y: float(barrier(0, y, dense))-target, d, 500)
print(f'Dense channel {dense*1e14:.1e} cm^-2, barrier {target:.2f} eV: width '
      f'{2*np.sqrt(Rd**2-d**2):.2f} nm')
print(f'Dense channel half-height width: {half_height_width(Rd, dense):.2f} nm')
print(f'Dense channel drive: {gate_drive(Rd, dense):.2f} V; mean gate field: '
      f'{10*dense*Rd/(2*eps_ox*r):.1f} MV/cm')
print(f'Solver profile difference / barrier: {100*profile_error:.2f} percent')
print(f'Solver profile change on doubling radius, drive readjusted: {100*radius_change:.2f} percent')
print(f'Gate efficiency, formula / solver: {alpha:.3f} / {alpha_numeric:.3f}')
print(f'Swing, sharp-edge formula: {1000*kT*np.log(10)/alpha:.1f} mV/decade')
print(f'Swing, 300 K solver: {hot_swing:.1f} mV/decade')
print(f'Drain-induced lowering, formula: {1000*(1-alpha)/2:.0f} meV per V')
print(f'Drain-induced lowering, solver at {drain:.2f} V: {1000*lowering:.2f} meV')
print(f'Thermal screening length: {C*kT/n0:.2f} nm')
print(f'Degeneracy ratio n0/(density of states*kT): {n0/(dos*kT):.3f}')
print(f'300 K monolayer barrier: {-phi_h.min():.3f} eV')
print(f'300 K monolayer width below n0/10: {width_h:.2f} nm')
print(f'Three-layer inputs: {3*layer:.2f} nm thick, in-plane permittivity {in_plane_k:.0f}')
print(f'300 K three-layer barrier: {-phi_3.min():.3f} eV')
print(f'300 K three-layer width below n0/10: {width_3:.2f} nm')
print(f'Mean gate-surface field: {10*n0*R/(2*eps_ox*r):.2f} MV/cm')
print(f'Rough oxide breakdown scale: {breakdown_scale:.1f} MV/cm')
print(f'Thermal transmission, over-barrier estimate: {thermal_fraction:.3e}')
print(f'Thermal transmission, actual barrier: {wide_fraction:.3e}')
print(f'Thermal transmission, imagined 1 nm barrier: {narrow_fraction:.3e}')
print(f'Leakage ratio, imagined / actual: {narrow_fraction/wide_fraction:.2e}')
print('all tests passed')
```

Printed output:

```
Gate diameter: 1.0 nm; axis-to-channel distance: 6.5 nm
Relative permittivity above / oxide: 1 / 20
Donor density: 2.00e+12 cm^-2; gate drive magnitude: 1.00 V
Temperature: 300 K; thermal energy: 0.02585 eV
Electron mass: 0.50 free-electron masses; valleys: 2
Donor sheet field scale e*n0/C: 0.01723 V/nm
Depletion onset drive: 0.192 V
Length R: 25.03 nm; gate line charge: 1.573 e/nm
Depletion half-width: 24.17 nm; full width: 48.34 nm
Barrier height: 0.457 eV
Barrier width at half height: 18.85 nm
Barrier at x = 0.5 nm: 0.455 eV
Barrier at x = 5.0 nm: 0.361 eV
Barrier at x = 10.0 nm: 0.213 eV
Barrier at x = 20.0 nm: 0.028 eV
Drive parts, wire-image / sheet: 0.738 / 0.262 V
Same barrier, gate diameter 0.5 nm: drive 1.157 V
Same barrier, gate diameter 1.0 nm: drive 1.000 V
Same barrier, gate diameter 2.0 nm: drive 0.843 V
At 1.0 V, density 1.0e+12 cm^-2: width 83.75 nm, barrier 0.5747 eV
At 1.0 V, density 2.0e+12 cm^-2: width 48.34 nm, barrier 0.4565 eV
At 1.0 V, density 5.0e+12 cm^-2: width 21.01 nm, barrier 0.2167 eV
At 1.0 V, density 1.0e+13 cm^-2: width 3.87 nm, barrier 0.0047 eV
Dense channel 1.0e+13 cm^-2, barrier 0.40 eV: width 20.27 nm
Dense channel half-height width: 10.32 nm
Dense channel drive: 1.94 V; mean gate field: 10.9 MV/cm
Solver profile difference / barrier: 0.53 percent
Solver profile change on doubling radius, drive readjusted: 0.12 percent
Gate efficiency, formula / solver: 0.662 / 0.666
Swing, sharp-edge formula: 90.0 mV/decade
Swing, 300 K solver: 89.8 mV/decade
Drain-induced lowering, formula: 169 meV per V
Drain-induced lowering, solver at 0.05 V: 8.27 meV
Thermal screening length: 1.50 nm
Degeneracy ratio n0/(density of states*kT): 0.185
300 K monolayer barrier: 0.465 eV
300 K monolayer width below n0/10: 38.95 nm
Three-layer inputs: 1.95 nm thick, in-plane permittivity 15
300 K three-layer barrier: 0.393 eV
300 K three-layer width below n0/10: 40.55 nm
Mean gate-surface field: 4.53 MV/cm
Rough oxide breakdown scale: 5.0 MV/cm
Thermal transmission, over-barrier estimate: 2.143e-08
Thermal transmission, actual barrier: 2.376e-08
Thermal transmission, imagined 1 nm barrier: 8.075e-03
Leakage ratio, imagined / actual: 3.40e+05
all tests passed
```
